# Quartic force fields from displaced Hessians and Fermi-resonant VPT2 for silylene: a program that tests the result

```python
"""Quartic force field and resonance-aware VPT2 for silylene, SiH2.

Result under test: Hessians displaced along dimensionless normal coordinates q
give V = sum(w q^2)/2 + sum(c3 q q q)/6 + sum(c4 q q q q)/24. Second-order
levels follow from anharmonic constants chi. If w_i+w_j is close to w_k, the
resonant denominator is removed and its coupling is diagonalised explicitly.
w: harmonic wavenumbers; c3, c4: cubic and quartic constants (all in cm^-1);
rot: rotational constants; zeta: Coriolis constants. Modes of SiH2:
1 symmetric stretch, 2 bend, 3 antisymmetric stretch (array indices 0, 1, 2).
"""
from itertools import permutations, product
import numpy as np
from scipy import constants
from pyscf import gto, scf, mp

CM = constants.value("hartree-inverse meter relationship") / 100
BOHR = constants.value("Bohr radius") * 1e10
AMU = constants.atomic_mass / constants.electron_mass
MASSES_U = np.array([27.9769265, 1.00782503, 1.00782503])
MASSES = MASSES_U * AMU


# ---------- electronic structure ----------
def mean_field(x):
    atoms = [(s, tuple(r)) for s, r in zip(("Si", "H", "H"), x.reshape(3, 3))]
    mol = gto.M(atom=atoms, unit="Bohr", basis="def2-svp", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-8
    mf.kernel()
    assert mf.converged
    return mf


def hf_gradient(x):
    return mean_field(x).nuc_grad_method().kernel().ravel()


def mp2_gradient(x):
    return mp.MP2(mean_field(x)).run().nuc_grad_method().kernel().ravel()


def hessian(x):
    h = mean_field(x).Hessian().kernel()
    h = h.transpose(0, 2, 1, 3).reshape(9, 9)
    return (h + h.T) / 2


def optimise(x, curvature, gradient, target):
    values, vectors = np.linalg.eigh(curvature)
    inverse = (vectors[:, -3:] / values[-3:]) @ vectors[:, -3:].T
    for _ in range(14):
        g = gradient(x)
        if np.max(abs(g)) < target:
            break
        x = x - inverse @ g
    assert np.max(abs(g)) < 2e-5
    return x


def shape(x):
    r = x.reshape(3, 3)
    a, b = r[1] - r[0], r[2] - r[0]
    cosine = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.linalg.norm(a) * BOHR, np.degrees(np.arccos(cosine))


# ---------- perturbation theory ----------
def symmetrise(tensor):
    return np.mean([tensor.transpose(p)
                    for p in permutations(range(tensor.ndim))], axis=0)


def anharmonic_constants(w, c3, c4, rot, zeta, removed=()):
    n = len(w)

    def inv(a, b, c):
        if (min(a, b), max(a, b), c) in removed:
            return 0.0
        return 1 / (w[a] + w[b] - w[c])

    chi = np.zeros((n, n))
    for i in range(n):
        chi[i, i] = (c4[i, i, i, i] - sum(
            c3[i, i, j]**2 * (2 / w[j] + 0.5 / (2*w[i] + w[j])
                              - 0.5 * inv(i, i, j)) for j in range(n))) / 16
        for j in range(i):
            total = c4[i, i, j, j]
            for k in range(n):
                total -= c3[i, i, k] * c3[j, j, k] / w[k]
                total -= 0.5 * c3[i, j, k]**2 * (
                    1 / (w[i] + w[j] + w[k]) + inv(k, i, j)
                    + inv(k, j, i) - inv(i, j, k))
            coriolis = np.dot(rot, zeta[:, i, j]**2)
            coriolis *= w[i] / w[j] + w[j] / w[i]
            chi[i, j] = chi[j, i] = total / 4 + coriolis
    return chi


def excitation(state, w, chi):
    n = np.array(state)
    return n @ w + sum(chi[i, j] * ((n[i] + .5) * (n[j] + .5) - .25)
                       for i in range(len(w)) for j in range(i + 1))


def resonance_table(w, c3):
    rows = []
    for i in range(len(w)):
        for j in range(i, len(w)):
            for k in range(len(w)):
                if k in (i, j):
                    continue
                gap = w[i] + w[j] - w[k]
                coupling = c3[i, j, k] / (4 if i == j else np.sqrt(8))
                safe = max(abs(gap), 1e-8)
                error = coupling**4 / safe**3
                flag = safe < 200 and (error > 1 or abs(coupling) / safe > .25)
                rows.append(((i, j, k), gap, coupling, error, flag))
    return rows


STATES = [s for s in product(range(3), repeat=3) if 1 <= sum(s) <= 2]


def effective_levels(w, c3, c4, rot, zeta, removed):
    chi = anharmonic_constants(w, c3, c4, rot, zeta, removed)
    matrix = np.diag([excitation(s, w, chi) for s in STATES])
    unit = np.eye(3, dtype=int)
    for i, j, k in removed:
        a = STATES.index(tuple(int(v) for v in unit[i] + unit[j]))
        b = STATES.index(tuple(int(v) for v in unit[k]))
        coupling = c3[i, j, k] / (4 if i == j else np.sqrt(8))
        matrix[a, b] = matrix[b, a] = coupling
    return np.linalg.eigh(matrix)


# ---------- independent matrix representation ----------
def oscillator_matrices(w, c3, c4, rot, zeta, quanta):
    """Harmonic, cubic and quartic-plus-Coriolis matrices.

    Two extra quanta in the intermediate basis make retained elements exact.
    """
    basis = [s for s in product(range(quanta + 3), repeat=3)
             if sum(s) <= quanta + 2]
    basis.sort(key=lambda s: (sum(s), s))
    where = {s: a for a, s in enumerate(basis)}
    size = len(basis)
    q = np.zeros((3, size, size))
    p = np.zeros_like(q)  # momentum divided by the imaginary unit
    for s, a in where.items():
        for i in range(3):
            up = list(s)
            up[i] += 1
            b = where.get(tuple(up))
            if b is not None:
                value = np.sqrt((s[i] + 1) / 2)
                q[i, a, b] = q[i, b, a] = value
                p[i, b, a], p[i, a, b] = value, -value
    qq = np.array([[q[i] @ q[j] for j in range(3)] for i in range(3)])
    cubic = sum(q[i] @ np.einsum("jk,jkab->ab", c3[i], qq)
                for i in range(3)) / 6
    second = sum(qq[i, j] @ np.einsum("kl,klab->ab", c4[i, j], qq)
                 for i in range(3) for j in range(3)) / 24
    for axis in range(3):
        angular = np.zeros((size, size))
        for i in range(3):
            for j in range(3):
                if abs(zeta[axis, i, j]) > 1e-12:
                    angular += (zeta[axis, i, j] * np.sqrt(w[j] / w[i])
                                * q[i] @ p[j])
        second -= rot[axis] * angular @ angular
    keep = sum(sum(s) <= quanta for s in basis)
    harmonic = np.array([np.dot(s, w) for s in basis[:keep]])
    return (basis[:keep], np.diag(harmonic), cubic[:keep, :keep],
            second[:keep, :keep])


def diagonalise(parts, scale):
    matrix = parts[1] + scale * parts[2] + scale**2 * parts[3]
    return np.linalg.eigh((matrix + matrix.T) / 2)


# Generic constants exercise every coupling, including all Coriolis axes.
rng = np.random.default_rng(7)
g3 = symmetrise(rng.uniform(-300, 300, (3, 3, 3)))
g4 = symmetrise(rng.uniform(-150, 150, (3, 3, 3, 3)))
gz = rng.uniform(-.7, .7, (3, 3, 3))
gz = (gz - gz.transpose(0, 2, 1)) / 2
gr = np.array([8., 7., 4.])
gw = np.array([2310., 1010., 1740.])
parts = oscillator_matrices(gw, g3, g4, gr, gz, 8)
chi_generic = anharmonic_constants(gw, g3, g4, gr, gz)
generic_error = 0.0
spectra = {s: diagonalise(parts, s) for s in (.04, .02)}
for state in STATES:
    row = parts[0].index(state)
    slopes = []
    for s in (.04, .02):
        e, v = spectra[s]
        level = e[np.argmax(v[row]**2)] - e[0]
        slopes.append((level - np.dot(state, gw)) / s**2)
    exact_second = (4 * slopes[1] - slopes[0]) / 3
    formula = excitation(state, gw, chi_generic) - np.dot(state, gw)
    generic_error = max(generic_error, abs(exact_second - formula))
assert generic_error < .02

# At exact resonance the remaining error must be beyond second order.
gw_res = np.array([2020., 1010., 1740.])
parts = oscillator_matrices(gw_res, g3, g4, gr, gz, 8)
resonant_errors = []
for s in (.1, .05):
    e, v = diagonalise(parts, s)
    rows = [parts[0].index((1, 0, 0)), parts[0].index((0, 2, 0))]
    chosen = np.argsort(np.sum(v[rows]**2, axis=0))[-2:]
    exact = np.sort(e[chosen] - e[0])
    e2, v2 = effective_levels(gw_res, s*g3, s*s*g4, s*s*gr, gz, [(1, 1, 0)])
    rows = [STATES.index((1, 0, 0)), STATES.index((0, 2, 0))]
    chosen = np.argsort(np.sum(v2[rows]**2, axis=0))[-2:]
    resonant_errors.append(np.max(abs(exact - np.sort(e2[chosen]))))
assert resonant_errors[0] / resonant_errors[1] > 6

# ---------- SiH2 equilibrium and normal coordinates ----------
half = np.radians(93 / 2)
r0 = 1.52 / BOHR
start = np.array([0, 0, 0, 0, r0*np.sin(half), r0*np.cos(half),
                  0, -r0*np.sin(half), r0*np.cos(half)])
x0 = optimise(start, hessian(start), hf_gradient, 1e-7)
h0 = hessian(x0)
root_mass = np.sqrt(np.repeat(MASSES, 3))
eig, vec = np.linalg.eigh(h0 / np.outer(root_mass, root_mass))
eig, modes = eig[-3:], vec[:, -3:]
assert np.all(eig > 0)
characters = []
for k in range(3):
    reflected = modes[:, k].reshape(3, 3)[[0, 2, 1]] * [1, -1, 1]
    characters.append(modes[:, k] @ reflected.ravel())
characters = np.array(characters)
sym = np.where(characters > 0)[0]
anti = np.where(characters < 0)[0]
assert len(sym) == 2 and len(anti) == 1
order = [sym[1], sym[0], anti[0]]
modes = modes[:, order]
modes = modes * np.sign(modes[4])
w_au = np.sqrt(eig[order])
w = w_au * CM
direction = modes / root_mass[:, None] / np.sqrt(w_au)


def reduced_hessian(x):
    return direction.T @ hessian(x) @ direction * CM


f0 = direction.T @ h0 @ direction * CM


def one_way_derivatives(step):
    first, second = np.zeros((3, 3, 3)), np.zeros((3, 3, 3))
    for k in range(3):
        plus = reduced_hessian(x0 + step * direction[:, k])
        minus = reduced_hessian(x0 - step * direction[:, k])
        first[:, :, k] = (plus - minus) / (2 * step)
        second[:, :, k] = (plus + minus - 2 * f0) / step**2
    return first, second


def disagreement(t):
    return np.max(abs(t - t.transpose(2, 1, 0)))


wide3, wide4 = one_way_derivatives(.4)
near3, near4 = one_way_derivatives(.2)
raw3 = (4 * near3 - wide3) / 3
raw4 = (4 * near4 - wide4) / 3
spread = [disagreement(t) for t in (wide3, near3, raw3)]
assert 3 < spread[0] / spread[1] < 5.5
assert spread[2] < .3 * spread[1]
c3 = symmetrise(raw3)
c4 = np.zeros((3, 3, 3, 3))
for index in product(range(3), repeat=4):
    estimates = []
    for k in set(index):
        if index.count(k) >= 2:
            rest = list(index)
            rest.remove(k)
            rest.remove(k)
            estimates.append(raw4[rest[0], rest[1], k])
    c4[index] = np.mean(estimates)
odd = max(abs(c3[i]) for i in product(range(3), repeat=3)
          if i.count(2) % 2)
assert odd < .1


# Energies alone give an independent value of the two mixed constants.
def energy(q):
    return mean_field(x0 + direction @ np.array(q)).e_tot * CM


e0 = energy((0, 0, 0))


def energy_derivatives(step):
    e = {(a, b): energy((a*step, b*step, 0))
         for a in (-1, 0, 1) for b in (-1, 0, 1) if (a, b) != (0, 0)}
    e[0, 0] = e0
    bend = {a: e[a, 1] + e[a, -1] - 2*e[a, 0] for a in (-1, 0, 1)}
    return np.array([(bend[1] - bend[-1]) / (2*step**3),
                     (bend[1] + bend[-1] - 2*bend[0]) / step**4])


energy_constants = (4*energy_derivatives(.2) - energy_derivatives(.4)) / 3
assert abs(energy_constants[0] - c3[0, 1, 1]) < .2
assert abs(energy_constants[1] - c4[0, 0, 1, 1]) < .6

# ---------- rotation-vibration constants ----------
r = x0.reshape(3, 3)
r = r - MASSES @ r / MASSES.sum()
inertia = np.array([np.sum(MASSES * (np.sum(r**2, axis=1) - r[:, a]**2))
                    for a in range(3)])
rot = CM / (2 * inertia)
local = modes.reshape(3, 3, 3)
zeta = np.zeros((3, 3, 3))
for i in range(3):
    for j in range(3):
        zeta[:, i, j] = np.cross(local[:, :, i], local[:, :, j]).sum(axis=0)
assert abs(zeta[0, 0, 2]**2 + zeta[0, 1, 2]**2 - 1) < 1e-4

# ---------- resonance treatment and variational comparison ----------
table = resonance_table(w, c3)
removed = [row[0] for row in table if row[4]]
fermi = next(row for row in table if row[0] == (1, 1, 0))
chi_plain = anharmonic_constants(w, c3, c4, rot, zeta)
chi_clean = anharmonic_constants(w, c3, c4, rot, zeta, removed)
plain = {s: excitation(s, w, chi_plain) for s in STATES}
clean = {s: excitation(s, w, chi_clean) for s in STATES}
levels, mix = effective_levels(w, c3, c4, rot, zeta, removed)
parts = oscillator_matrices(w, c3, c4, rot, zeta, 12)
variational = diagonalise(parts, 1)[0]
variational = variational[1:5] - variational[0]
small = sum(sum(s) <= 10 for s in parts[0])
small_parts = (parts[0][:small],) + tuple(m[:small, :small] for m in parts[1:])
check = diagonalise(small_parts, 1)[0]
basis_change = np.max(abs(check[1:5] - check[0] - variational))
assert basis_change < 1
full_error = np.max(abs(levels[:4] - variational))
assert full_error < 30
scaled_errors = []
for s in (.5, .25):
    exact = diagonalise(parts, s)[0]
    approximate = effective_levels(w, s*c3, s*s*c4, s*s*rot, zeta, removed)[0]
    scaled_errors.append(np.max(abs(exact[1:5] - exact[0] - approximate[:4])))
assert scaled_errors[0] / scaled_errors[1] > 5

# Move only the stretch frequency to make the detuning 2 cm^-1.
w_close = w.copy()
w_close[0] = 2 * w[1] - 2
close_parts = oscillator_matrices(w_close, c3, c4, rot, zeta, 10)
exact = diagonalise(close_parts, 1)[0]
exact = exact[1:5] - exact[0]
close_flags = [row[0] for row in resonance_table(w_close, c3) if row[4]]
assert (1, 1, 0) in close_flags
close_errors = [np.max(abs(effective_levels(
    w_close, c3, c4, rot, zeta, flags)[0][:4] - exact))
    for flags in ([], close_flags)]
assert close_errors[0] > 3 * close_errors[1]

# ---------- effects outside the RHF quartic model ----------
x_mp2 = optimise(x0.copy(), h0, mp2_gradient, 5e-6)
f_mp2 = np.zeros((3, 3))
for k in range(3):
    step = .2
    change = (mp2_gradient(x_mp2 + step*direction[:, k])
              - mp2_gradient(x_mp2 - step*direction[:, k]))
    f_mp2[:, k] = direction.T @ change / (2*step) * CM
f_mp2 = (f_mp2 + f_mp2.T) / 2
f_mp2 *= np.sqrt(np.outer(w, w))
sym_values = np.sqrt(np.linalg.eigvalsh(f_mp2[:2, :2]))
w_mp2 = np.array([sym_values[1], sym_values[0], np.sqrt(f_mp2[2, 2])])
mp2_table = resonance_table(w_mp2, c3)
mp2_flags = [row[0] for row in mp2_table if row[4]]
mp2_fermi = next(row for row in mp2_table if row[0] == (1, 1, 0))
hybrid, hybrid_mix = effective_levels(w_mp2, c3, c4, rot, zeta, mp2_flags)


def quartic_energy(q):
    q = np.array(q)
    return (w @ q**2 / 2 + np.einsum("ijk,i,j,k", c3, q, q, q) / 6
            + np.einsum("ijkl,i,j,k,l", c4, q, q, q, q) / 24)


truncation = []
for mode, turning in ((0, np.sqrt(3)), (1, np.sqrt(5))):
    errors = []
    for sign in (-1, 1):
        q = np.zeros(3)
        q[mode] = sign * turning
        errors.append(abs(energy(q) - e0 - quartic_energy(q)))
    truncation.append(max(errors))
temperature = 900.0
thermal = constants.k * temperature / (constants.h * constants.c * 100)
population = np.exp(-levels[0] / thermal)
mass_kg = MASSES_U.sum() * constants.atomic_mass
doppler = levels[1] * np.sqrt(8*np.log(2)*constants.k*temperature
                             / (mass_kg * constants.c**2))

# ---------- report ----------


def numbers(values, digits=2):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("SiH2, RHF/def2-SVP; mode order: sym stretch, bend, antisym stretch")
print("masses Si, H (u):", numbers(MASSES_U[:2], 6))
print("RHF bond (angstrom), angle (degree):", numbers(shape(x0), 4))
print("harmonic wavenumbers 1,2,3 (cm^-1):", numbers(w))
print("rotational constants x,y,z (cm^-1):", numbers(rot, 4))
print("Coriolis zeta_x 13,23:", numbers(zeta[0, :2, 2], 5))
print("displacement steps in q: 0.4 0.2")
print("phi122 from displaced mode 1, wide/near (cm^-1):",
      numbers([wide3[1, 1, 0], near3[1, 1, 0]], 4))
print("phi122 from displaced mode 2, wide/near (cm^-1):",
      numbers([wide3[0, 1, 1], near3[0, 1, 1]], 4))
print("max cubic disagreement wide/near/extrapolated (cm^-1):",
      numbers(spread, 5))
print("phi1122 two extrapolated routes (cm^-1):",
      numbers([raw4[0, 0, 1], raw4[1, 1, 0]], 4))
print("cubic 111,112,122,222,133,233 (cm^-1):", numbers(
    [c3[0, 0, 0], c3[0, 0, 1], c3[0, 1, 1], c3[1, 1, 1],
     c3[0, 2, 2], c3[1, 2, 2]]))
print("quartic 1111,2222,3333 (cm^-1):",
      numbers([c4[i, i, i, i] for i in range(3)]))
print("quartic 1122,1133,2233 (cm^-1):", numbers(
    [c4[0, 0, 1, 1], c4[0, 0, 2, 2], c4[1, 1, 2, 2]]))
print("energy-only phi122, phi1122 (cm^-1):", numbers(energy_constants, 4))
print("2w2-w1, W, estimated second-order error (cm^-1):",
      numbers(fermi[1:4], 3))
print("absolute W/detuning:", f"{abs(fermi[2] / fermi[1]):.4f}")
print("flagged resonances (i+j,k):",
      [tuple(v + 1 for v in row) for row in removed])
print("ordinary chi 11,22,33,12,13,23 (cm^-1):", numbers(
    [chi_plain[i] for i in ((0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2))]))
print("cleaned chi 11,22,33,12,13,23 (cm^-1):", numbers(
    [chi_clean[i] for i in ((0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2))]))
key_states = [(0, 1, 0), (1, 0, 0), (0, 2, 0), (0, 0, 1)]
print("ordinary nu2,nu1,2nu2,nu3 (cm^-1):",
      numbers([plain[s] for s in key_states]))
print("uncoupled cleaned nu2,nu1,2nu2,nu3 (cm^-1):",
      numbers([clean[s] for s in key_states]))
i1, i2 = STATES.index((1, 0, 0)), STATES.index((0, 2, 0))
for a in range(4):
    print(f"treated level {a+1}: {levels[a]:.2f} cm^-1; weights nu1, 2nu2:",
          numbers([mix[i1, a]**2, mix[i2, a]**2], 4))
print("variational lowest four (cm^-1):", numbers(variational))
print("max treated-minus-variational error (cm^-1):", f"{full_error:.3f}")
print("variational change, 10 to 12 quanta (cm^-1):", f"{basis_change:.5f}")
print("molecular errors at anharmonic scale 1/2,1/4 (cm^-1):",
      numbers(scaled_errors, 5))
print("generic second-order formula error (cm^-1):", f"{generic_error:.6f}")
print("exact-resonance errors at scale 0.1,0.05 (cm^-1):",
      numbers(resonant_errors, 7))
print("detuning 2 cm^-1: ordinary, treated max errors (cm^-1):",
      numbers(close_errors))
print("MP2 bond (angstrom), angle (degree):", numbers(shape(x_mp2), 4))
print("MP2 harmonic wavenumbers 1,2,3 (cm^-1):", numbers(w_mp2))
print("MP2/RHF hybrid detuning, W, error estimate (cm^-1):",
      numbers(mp2_fermi[1:4], 3))
print("hybrid flagged resonances:",
      [tuple(v + 1 for v in row) for row in mp2_flags])
print("hybrid lowest four levels (cm^-1):", numbers(hybrid[:4]))
print("nu1 weights in hybrid levels:", numbers(hybrid_mix[i1, :4]**2, 4))
print("quartic truncation at q1=sqrt(3), q2=sqrt(5) (cm^-1):",
      numbers(truncation))
print("temperature (K):", f"{temperature:.0f}")
print("bend v=1/v=0 population ratio:", f"{population:.4f}")
print("Doppler full width of treated level 2 (cm^-1):", f"{doppler:.5f}")
print("every check passed")
```

Output:

```
SiH2, RHF/def2-SVP; mode order: sym stretch, bend, antisym stretch
masses Si, H (u): 27.976927 1.007825
RHF bond (angstrom), angle (degree): 1.5151 93.5339
harmonic wavenumbers 1,2,3 (cm^-1): 2174.78 1112.13 2160.38
rotational constants x,y,z (cm^-1): 3.7617 8.3243 6.8632
Coriolis zeta_x 13,23: -0.00332 0.99999
displacement steps in q: 0.4 0.2
phi122 from displaced mode 1, wide/near (cm^-1): 78.4191 77.4268
phi122 from displaced mode 2, wide/near (cm^-1): 76.3955 76.9207
max cubic disagreement wide/near/extrapolated (cm^-1): 2.02363 0.50617 0.00035
phi1122 two extrapolated routes (cm^-1): -98.3446 -98.3448
cubic 111,112,122,222,133,233 (cm^-1): -842.04 -1.99 77.10 -63.23 -848.33 66.51
quartic 1111,2222,3333 (cm^-1): 291.25 -11.75 302.82
quartic 1122,1133,2233 (cm^-1): -98.34 292.85 -123.88
energy-only phi122, phi1122 (cm^-1): 77.0965 -98.3450
2w2-w1, W, estimated second-order error (cm^-1): 49.485 19.274 1.139
absolute W/detuning: 0.3895
flagged resonances (i+j,k): [(2, 2, 1)]
ordinary chi 11,22,33,12,13,23 (cm^-1): -15.76 2.26 -15.90 -32.34 -64.64 -13.54
cleaned chi 11,22,33,12,13,23 (cm^-1): -15.76 -1.49 -15.90 -17.32 -64.64 -13.54
ordinary nu2,nu1,2nu2,nu3 (cm^-1): 1093.72 2094.78 2191.96 2089.49
uncoupled cleaned nu2,nu1,2nu2,nu3 (cm^-1): 1093.72 2102.28 2184.45 2089.49
treated level 1: 1093.72 cm^-1; weights nu1, 2nu2: 0.0000 0.0000
treated level 2: 2089.49 cm^-1; weights nu1, 2nu2: 0.0000 0.0000
treated level 3: 2097.99 cm^-1; weights nu1, 2nu2: 0.9527 0.0473
treated level 4: 2188.75 cm^-1; weights nu1, 2nu2: 0.0473 0.9527
variational lowest four (cm^-1): 1091.78 2101.45 2112.49 2181.74
max treated-minus-variational error (cm^-1): 14.500
variational change, 10 to 12 quanta (cm^-1): 0.00061
molecular errors at anharmonic scale 1/2,1/4 (cm^-1): 0.99059 0.06546
generic second-order formula error (cm^-1): 0.000004
exact-resonance errors at scale 0.1,0.05 (cm^-1): 0.0038740 0.0004533
detuning 2 cm^-1: ordinary, treated max errors (cm^-1): 184.35 15.03
MP2 bond (angstrom), angle (degree): 1.5147 92.3585
MP2 harmonic wavenumbers 1,2,3 (cm^-1): 2164.58 1066.78 2160.51
MP2/RHF hybrid detuning, W, error estimate (cm^-1): -31.024 19.274 4.621
hybrid flagged resonances: [(2, 2, 1)]
hybrid lowest four levels (cm^-1): 1048.50 2073.51 2089.13 2112.13
nu1 weights in hybrid levels: 0.0000 0.5297 0.0000 0.4703
quartic truncation at q1=sqrt(3), q2=sqrt(5) (cm^-1): 11.40 18.94
temperature (K): 900
bend v=1/v=0 population ratio: 0.1740
Doppler full width of treated level 2 (cm^-1): 0.00820
every check passed
```
